# Jahn-Teller stabilisation and vertical splitting of a doubly degenerate defect level: a numerical check

```python
# One electron in a doubly degenerate level E, linearly coupled to e modes:
#   H = K (Q1^2 + Q2^2)/2 + F (Q1 sigma_z + Q2 sigma_x)
# Result under test: stabilisation E_JT = F^2/(2K); the vertical splitting
# at the minimum is 4 E_JT.
# K: stiffness (eV/nm^2), F: coupling (eV/nm), Q1, Q2: displacements (nm),
# G: quadratic coupling (eV/nm^2), delta: static splitting at Q = 0 (eV).
# Input energies and lengths are in eV and nm unless marked otherwise;
# the point-charge cube has a centre-to-corner distance of 1.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

SZ = np.array([[1.0, 0.0], [0.0, -1.0]])
SX = np.array([[0.0, 1.0], [1.0, 0.0]])
KB = const.k / const.e

# ---- Symmetry of the coupling: d shell inside a cube of point charges ----
cos_t, w_t = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(48) / 48
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
weight = np.repeat(w_t, 48) * 2 * np.pi / 48
st = np.sqrt(1 - ct**2)
x, y, z = [c.ravel() for c in (st * np.cos(ph), st * np.sin(ph), ct)]
orbitals = np.array([3 * z**2 - 1, x**2 - y**2, x * y, y * z, z * x])
orbitals /= np.sqrt((orbitals**2 * weight).sum(axis=1))[:, None]
shell = 0.4 * np.array([x, y, z]).T
corners = np.array(list(itertools.product([-1, 1], repeat=3))) / np.sqrt(3)


def repulsion_matrix(ligands):
    """Matrix of the repulsion by unit charges in the five d orbitals."""
    dist = np.linalg.norm(shell[:, None, :] - ligands[None, :, :], axis=2)
    potential = (1 / dist).sum(axis=1)
    return (orbitals * weight * potential) @ orbitals.T


def mode_derivative(pattern, h=1e-4):
    u = pattern / np.linalg.norm(pattern)
    return (repulsion_matrix(corners + h * u)
            - repulsion_matrix(corners - h * u)) / (2 * h)


cube = repulsion_matrix(corners)
assert cube[0, 0] < cube[2, 2] and abs(cube[0, 0] - cube[1, 1]) < 1e-9
d_theta = mode_derivative(corners * np.array([-1, -1, 2]))
d_eps = mode_derivative(corners * np.array([1, -1, 0]))
d_t2 = mode_derivative(corners[:, [1, 0, 2]] * np.array([1, 1, 0]))
d_polar = mode_derivative(np.tile([0.0, 0.0, 1.0], (8, 1)))
f_theta, f_eps = d_theta[0, 0], d_eps[0, 1]
assert abs(f_theta) > 1e-3
assert np.allclose(d_theta[:2, :2], f_theta * SZ, atol=1e-7)
assert np.allclose(d_eps[:2, :2], f_eps * SX, atol=1e-7)
assert abs(abs(f_theta) - abs(f_eps)) < 1e-7
assert np.allclose(d_theta[:2, 2:], 0, atol=1e-7)
assert np.allclose(d_eps[:2, 2:], 0, atol=1e-7)
assert np.allclose(d_t2[:2, :2], 0, atol=1e-7)
assert np.abs(d_t2[:2, 2:]).max() > 1e-3
assert np.allclose(d_polar[:2, :2], 0, atol=1e-7)


# ---- Classical lattice: numerical minimisation of the matrix model ----
def levels(q, F, G=0.0, delta=0.0):
    a, b = q
    m = (F * a + G * (a * a - b * b) + delta / 2) * SZ
    return np.linalg.eigvalsh(m + (F * b - 2 * G * a * b) * SX)


def relax(F, K, G=0.0, delta=0.0, electrons=1):
    """Stabilisation, level splitting and distortion at the minimum."""
    unit = 0.01

    def total(s):
        q = unit * np.asarray(s)
        return K * (q @ q) / 2 + electrons * levels(q, F, G, delta)[0]

    runs = [minimize(total, s, method="Nelder-Mead",
                     options=dict(xatol=1e-9, fatol=1e-14, maxiter=3000))
            for s in ([0.8, 0.5], [-1.0, 0.7], [0.3, -1.2])]
    best = min(runs, key=lambda r: r.fun)
    q = unit * best.x
    low, high = levels(q, F, G, delta)
    return total([0.0, 0.0]) - best.fun, high - low, np.linalg.norm(q)


for F_t, K_t in ((20.0, 1000.0), (7.0, 400.0), (35.0, 1500.0)):
    gain, gap, rho = relax(F_t, K_t)
    assert abs(gain / (F_t**2 / (2 * K_t)) - 1) < 1e-6
    assert abs(gap / gain - 4) < 1e-5
    assert abs(rho * K_t / F_t - 1) < 1e-5

K, F, mass_u = 1000.0, 20.0, 16.0
E_jt, gap0, rho0 = relax(F, K)
elastic = K * rho0**2 / 2
lower, upper = levels([rho0, 0.0], F)
assert abs(-lower - 2 * elastic) < 1e-6
trough = [levels([rho0 * np.cos(t), rho0 * np.sin(t)], F)[0]
          for t in np.linspace(0, 2 * np.pi, 13)]
assert np.ptp(trough) < 1e-12
small = 1e-6
cone_slope = (K * small**2 / 2 + levels([small, 0.0], F)[0]) / small
assert abs(cone_slope + F) < 1e-2

gain2, gap2, rho2 = relax(F, K, electrons=2)
assert abs(gap2 / gain2 - 2) < 1e-5

strain_rows = []
for delta in (0.1, 0.3):
    gain_s, gap_s, _ = relax(F, K, delta=delta)
    assert abs(gap_s - (4 * F**2 / (2 * K) + delta)) < 1e-5
    assert abs(gain_s - F**2 / (2 * K)) < 1e-6
    strain_rows.append((delta, gap_s, gap_s / gain_s))

G = 0.05 * K
gain_q, gap_q, rho_q = relax(F, K, G=G)
assert abs(gain_q - F**2 / (2 * (K - 2 * G))) < 1e-6
assert abs(gap_q / gain_q - 4 * (K - G) / (K - 2 * G)) < 1e-4
direction = np.array([np.cos(np.pi / 3), np.sin(np.pi / 3)])
saddle = minimize_scalar(
    lambda r: K * r * r / 2 + levels(r * direction, F, G)[0],
    bounds=(0.001, 0.05), method="bounded", options=dict(xatol=1e-10))
barrier = saddle.fun + gain_q
assert abs(barrier - F**2 / 2 * (1 / (K - 2*G) - 1 / (K + 2*G))) < 1e-6

# ---- Quantum lattice: diagonalisation of the full vibronic problem ----
K_SI = K * const.e * 1e18
omega = np.sqrt(K_SI / (mass_u * const.atomic_mass))
hw = const.hbar * omega / const.e
length = np.sqrt(hw / K)
temperatures = (0.0, 300.0, 398.15)


def vibronic(n):
    """Vibronic energies; mean and spread of the vertical gap at each T."""
    X = np.diag(np.sqrt(np.arange(1, n) / 2), 1)
    X = X + X.T
    one, number = np.eye(n), np.diag(np.arange(n) + 0.5)
    H = hw * np.kron(np.kron(number, one) + np.kron(one, number), np.eye(2))
    H += F * length * (np.kron(np.kron(X, one), SZ)
                       + np.kron(np.kron(one, X), SX))
    energy, vec = np.linalg.eigh(H)
    points, U = np.linalg.eigh(X)
    psi = vec.reshape(n, n, -1)
    psi = np.tensordot(U.T, psi, axes=(1, 0))
    psi = np.tensordot(U.T, psi, axes=(1, 1)).transpose(1, 0, 2)
    prob = (psi**2).reshape(n * n, 2, -1).sum(axis=1)
    radius = np.sqrt(points[:, None]**2 + points[None, :]**2).ravel()
    gaps = 2 * F * length * radius
    stats = []
    for T in temperatures:
        if T == 0:
            p = np.zeros(len(energy))
            p[:2] = 0.5
        else:
            p = np.exp(-(energy - energy[0]) / (KB * T))
            p /= p.sum()
        density = prob @ p
        mean = density @ gaps
        stats.append((mean, np.sqrt(density @ gaps**2 - mean**2)))
    return energy, np.array(stats)


energy_small, stats_small = vibronic(22)
energy_vib, gap_stats = vibronic(26)
assert abs(energy_small[0] - energy_vib[0]) < 1e-6
assert np.abs(stats_small - gap_stats).max() < 1e-3
assert abs(energy_vib[1] - energy_vib[0]) < 1e-8
E_ground_estimate = -E_jt + hw / 2
assert abs(energy_vib[0] - E_ground_estimate) < 0.05 * hw
spread_estimate = 2 * F * np.sqrt(hw / (2 * K))
assert abs(gap_stats[0, 1] / spread_estimate - 1) < 0.05

# ---- Spin-orbit coupling in the whole d shell ----
crystal_field, zeta = 2.0, 0.02
m_val = np.arange(2, -3, -1)
Lz = np.diag(m_val).astype(complex)
Lp = np.diag(np.sqrt(6.0 - m_val[1:] * (m_val[1:] + 1)), 1).astype(complex)
Lx, Ly = (Lp + Lp.conj().T) / 2, (Lp - Lp.conj().T) / 2j
SY = np.array([[0, -1j], [1j, 0]])
e_states = np.array([[0, 0, 1, 0, 0],
                     [1 / np.sqrt(2), 0, 0, 0, 1 / np.sqrt(2)]])
for L in (Lx, Ly, Lz):
    assert np.abs(e_states @ L @ e_states.T).max() < 1e-12
orbital_H = crystal_field * (np.eye(5) - e_states.T @ e_states)
orbital_H = orbital_H + e_states.T @ np.diag([lower, upper]) @ e_states
spin_orbit = sum(np.kron(L, S / 2) for L, S in ((Lx, SX), (Ly, SY), (Lz, SZ)))
e_so = np.linalg.eigvalsh(np.kron(orbital_H, np.eye(2)) + zeta * spin_orbit)
so_change = (e_so[2] - e_so[0]) - gap0
assert abs(so_change) < 0.01 * gap0

# ---- Softening of a T2 mode by mixing of the occupied level with t2 ----
F_t2 = F
t2_gap = crystal_field - lower


def t2_energy(q):
    m = np.array([[0.0, F_t2 * q], [F_t2 * q, t2_gap]])
    return K * q * q / 2 + np.linalg.eigvalsh(m)[0]


step = 1e-4
K_soft = (t2_energy(step) - 2 * t2_energy(0.0) + t2_energy(-step)) / step**2
assert abs(K_soft - (K - 2 * F_t2**2 / t2_gap)) < 0.1
assert K_soft > 0

# ---- Gate field, tunnelling to an electrode, thermal emission ----
field = 0.2            # V/nm
kappa_r, born_charge, bond = 25.0, 5.0, 0.22
cell_volume = 0.51**3 / 4
polar_shift = (const.epsilon_0 * (kappa_r - 1) * field * 1e9
               * cell_volume * 1e-27 / (born_charge * const.e)) * 1e9
polar_splitting = F * polar_shift**2 / bond

depth, tunnel_mass, distance = 1.0, 0.2, 2.5
binding = depth - lower


def decay_constant(s):
    height = max(binding - field * s, 0.0) * const.e
    return np.sqrt(2 * tunnel_mass * const.m_e * height) / const.hbar * 1e-9


exponent = 2 * quad(decay_constant, 0, min(distance, binding / field))[0]
tunnel_time = np.exp(exponent) * const.h / (binding * const.e)
period = 2 * np.pi / omega
assert tunnel_time > 100 * period
thermal_depth = depth + E_jt
emission_time = period * np.exp(thermal_depth / (KB * temperatures[2]))

# ---- Output ----
print(f"stiffness K = {K:.0f} eV/nm^2")
print(f"linear coupling F = {F:.0f} eV/nm")
print(f"modal mass = {mass_u:.0f} u")
print(f"distortion rho0 = {rho0:.4f} nm")
print(f"electronic gain = {-lower:.4f} eV")
print(f"elastic cost = {elastic:.4f} eV")
print(f"stabilisation E_JT = {E_jt:.4f} eV")
print(f"lower level at minimum = {lower:+.4f} eV")
print(f"upper level at minimum = {upper:+.4f} eV")
print(f"vertical splitting = {gap0:.4f} eV")
print(f"splitting / stabilisation = {gap0 / E_jt:.4f}")
print(f"two paired electrons, repulsion ignored: stabilisation = {gain2:.4f} eV")
print(f"two paired electrons, repulsion ignored: orbital splitting = {gap2:.4f} eV")
print(f"two paired electrons, repulsion ignored: ratio = {gap2 / gain2:.4f}")
for delta, gap_s, ratio_s in strain_rows:
    print(f"static splitting {delta:.1f} eV: gap = {gap_s:.4f} eV, "
          f"ratio = {ratio_s:.3f}")
print(f"quadratic coupling G = {G:.0f} eV/nm^2")
print(f"with G: stabilisation = {gain_q:.4f} eV")
print(f"with G: vertical splitting = {gap_q:.4f} eV")
print(f"with G: ratio = {gap_q / gain_q:.3f}")
print(f"with G: barrier between wells = {barrier:.4f} eV")
print(f"vibrational quantum = {1000 * hw:.2f} meV")
print(f"E_JT / vibrational quantum = {E_jt / hw:.2f}")
print(f"vibronic ground energy = {energy_vib[0]:.4f} eV")
print(f"estimate -E_JT + quantum/2 = {E_ground_estimate:.4f} eV")
print(f"estimated zero-point gap spread = {spread_estimate:.3f} eV")
for T, (mean, spread) in zip(temperatures, gap_stats):
    print(f"T = {T:.0f} K: mean gap = {mean:.3f} eV, "
          f"standard deviation = {spread:.3f} eV")
print(f"thermal energy at {temperatures[2]:.0f} K = "
      f"{1000 * KB * temperatures[2]:.1f} meV")
print(f"assumed e-t2 crystal-field gap = {crystal_field:.1f} eV")
print(f"assumed spin-orbit constant = {1000 * zeta:.0f} meV")
print(f"spin-orbit change of gap = {1000 * so_change:.3f} meV")
print(f"assumed T2 coupling = {F_t2:.0f} eV/nm")
print(f"stiffness after mixing, T2 distortion with the full assumed coupling = {K_soft:.0f} eV/nm^2")
print(f"gate-oxide field = {10 * field:.1f} MV/cm")
print(f"assumed relative permittivity = {kappa_r:.0f}")
print(f"assumed effective ionic charge = {born_charge:.0f} e")
print(f"assumed volume per formula unit = {cell_volume:.4f} nm^3")
print(f"assumed metal-oxygen distance = {bond:.2f} nm")
print(f"polar displacement = {polar_shift:.5f} nm")
print(f"second-order polar splitting, single-ion amplitude (cage of eight ions: eight times larger) = {1000 * polar_splitting:.3f} meV")
print(f"assumed depth of undistorted level = {depth:.1f} eV")
print(f"vertical binding at minimum = {binding:.2f} eV")
print(f"thermal ionisation energy = {thermal_depth:.2f} eV")
print(f"assumed tunnelling mass = {tunnel_mass:.1f} m_e")
print(f"distance to electrode = {distance:.1f} nm")
print(f"tunnelling exponent = {exponent:.2f}")
print(f"tunnelling time = {1e9 * tunnel_time:.2g} ns")
print(f"vibrational period = {1e15 * period:.1f} fs")
print(f"thermal emission time without a field at {temperatures[2]:.0f} K = "
      f"{emission_time:.2g} s")
print("all tests passed")
```

Printed output:

```
stiffness K = 1000 eV/nm^2
linear coupling F = 20 eV/nm
modal mass = 16 u
distortion rho0 = 0.0200 nm
electronic gain = 0.4000 eV
elastic cost = 0.2000 eV
stabilisation E_JT = 0.2000 eV
lower level at minimum = -0.4000 eV
upper level at minimum = +0.4000 eV
vertical splitting = 0.8000 eV
splitting / stabilisation = 4.0000
two paired electrons, repulsion ignored: stabilisation = 0.8000 eV
two paired electrons, repulsion ignored: orbital splitting = 1.6000 eV
two paired electrons, repulsion ignored: ratio = 2.0000
static splitting 0.1 eV: gap = 0.9000 eV, ratio = 4.500
static splitting 0.3 eV: gap = 1.1000 eV, ratio = 5.500
quadratic coupling G = 50 eV/nm^2
with G: stabilisation = 0.2222 eV
with G: vertical splitting = 0.9383 eV
with G: ratio = 4.222
with G: barrier between wells = 0.0404 eV
vibrational quantum = 51.11 meV
E_JT / vibrational quantum = 3.91
vibronic ground energy = -0.1734 eV
estimate -E_JT + quantum/2 = -0.1744 eV
estimated zero-point gap spread = 0.202 eV
T = 0 K: mean gap = 0.806 eV, standard deviation = 0.201 eV
T = 300 K: mean gap = 0.855 eV, standard deviation = 0.225 eV
T = 398 K: mean gap = 0.872 eV, standard deviation = 0.243 eV
thermal energy at 398 K = 34.3 meV
assumed e-t2 crystal-field gap = 2.0 eV
assumed spin-orbit constant = 20 meV
spin-orbit change of gap = -0.126 meV
assumed T2 coupling = 20 eV/nm
stiffness after mixing, T2 distortion with the full assumed coupling = 667 eV/nm^2
gate-oxide field = 2.0 MV/cm
assumed relative permittivity = 25
assumed effective ionic charge = 5 e
assumed volume per formula unit = 0.0332 nm^3
assumed metal-oxygen distance = 0.22 nm
polar displacement = 0.00176 nm
second-order polar splitting, single-ion amplitude (cage of eight ions: eight times larger) = 0.281 meV
assumed depth of undistorted level = 1.0 eV
vertical binding at minimum = 1.40 eV
thermal ionisation energy = 1.20 eV
assumed tunnelling mass = 0.2 m_e
distance to electrode = 2.5 nm
tunnelling exponent = 12.26
tunnelling time = 0.62 ns
vibrational period = 80.9 fs
thermal emission time without a field at 398 K = 1.3e+02 s
all tests passed
```
